# Why Cooling Lengthens the Positronium Lifetime in a Large, Trap-Free Pore: verification in Python

```python
# RESULT UNDER TEST: cooling thermalized ortho-positronium (Ps) in a large pore
# without surface traps lengthens its lifetime, because lower confined levels
# have less probability in the wall layer where pick-off annihilation occurs.
# Symbols: free_side = open width of a cubic pore; delta = wall-layer width;
# side = free_side + 2 delta = distance between hard walls;
# h2 = hbar^2/(2 m) with m = 2 electron masses; w = layer probability on one axis;
# rate_t, rate_s = vacuum decay rates of ortho- and para-Ps;
# contrast = extra decay rate inside the layer = (rate_s - rate_t)/4.
# Units: nm, eV, K, ns.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, simpson
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import spherical_jn

kb = sc.k / sc.e
mass = 2 * sc.m_e
h2 = sc.hbar**2 / (2 * mass) / sc.e * 1e18
alpha = sc.fine_structure
clock = sc.m_e * sc.c**2 / sc.hbar * 1e-9
rate_s = alpha**5 * clock / 2
rate_t = 2 * (np.pi**2 - 9) / (9 * np.pi) * alpha**6 * clock
contrast = (rate_s - rate_t) / 4

free_side, delta = 5.0, 0.18
side = free_side + 2 * delta


def box_levels(length, layer):
    """Energies and layer probabilities of a hard-wall box, k up to 15 per nm."""
    k = np.arange(1, int(15 * length / np.pi) + 1) * np.pi / length
    x = 2 * k * layer
    return h2 * k**2, 2 * layer / length * (1 - np.sin(x) / x)


def populations(energy, temp, degeneracy=1.0):
    p = degeneracy * np.exp(-(energy - energy.min()) / (kb * temp))
    return p / p.sum()


def mean_w(levels, temp):
    return float(populations(levels[0], temp) @ levels[1])


def union(wx, wy, wz):
    return 1 - (1 - wx) * (1 - wy) * (1 - wz)


def lifetime(prob, vacuum_rate=rate_t):
    return 1 / (vacuum_rate + contrast * prob)


def cube_lifetime(open_width, temp, vacuum_rate=rate_t):
    w = mean_w(box_levels(open_width + 2 * delta, delta), temp)
    return lifetime(union(w, w, w), vacuum_rate)


def layered_levels(length, layer, potential, size):
    """Box with a constant potential in both wall layers, in a sine basis."""
    n = np.arange(1, size + 1)
    dif, tot = n[:, None] - n[None, :], n[:, None] + n[None, :]
    overlap = layer / length * (np.sinc(dif * layer / length)
                                - np.sinc(tot * layer / length))
    overlap = overlap * (1 + (-1.0)**tot)
    ham = np.diag(h2 * (n * np.pi / length)**2) + potential * overlap
    energy, vec = eigh(ham)
    return energy, np.einsum('in,ij,jn->n', vec, overlap, vec)


levels = box_levels(side, delta)
energy, w = levels

# Layer average from a finite-difference Hamiltonian and direct integration
cells = 2144
h = side / cells
edge = int(round(delta / h))
assert abs(edge * h - delta) < 1e-9
fd_e, fd_v = eigh_tridiagonal(np.full(cells - 1, 2 * h2 / h**2),
                              np.full(cells - 2, -h2 / h**2),
                              select='i', select_range=(0, 19))
density = np.zeros((cells + 1, 20))
density[1:-1] = fd_v**2 / h
fd_w = (simpson(density[:edge + 1], dx=h, axis=0)
        + simpson(density[-edge - 1:], dx=h, axis=0))
for temp in (50, 300):
    direct = float(populations(fd_e, temp) @ fd_w)
    assert abs(direct / mean_w(levels, temp) - 1) < 2e-4

# Temperature slope equals the energy-probability covariance
t0, dt = 200.0, 0.5
slope = (mean_w(levels, t0 + dt) - mean_w(levels, t0 - dt)) / (2 * dt)
p = populations(energy, t0)
cov = p @ (energy * w) - (p @ energy) * (p @ w)
assert cov > 0 and abs(slope / (cov / (kb * t0**2)) - 1) < 1e-4

# Lifetime falls steadily with temperature
scan = np.array([cube_lifetime(free_side, t) for t in range(30, 501, 10)])
assert np.all(np.diff(scan) < 0)

# Very large pore: layer probability linear in temperature; turning energy
big_side = 200.0
big = box_levels(big_side, delta)
big_ratio = {}
for temp in (100, 300):
    wb = mean_w(big, temp)
    linear = 2 * kb * temp * delta**3 / (h2 * big_side)
    big_ratio[temp] = union(wb, wb, wb) / linear
    assert abs(big_ratio[temp] - 1) < 0.02
x_turn = brentq(lambda x: np.sin(x) - x * np.cos(x), 4.0, 4.7)
e_turn = h2 * (x_turn / (2 * delta))**2
assert abs(big[0][np.argmax(big[1])] / e_turn - 1) < 3e-3

# Sphere with the same surface-to-volume ratio
radius = side / 2
gx, gw = np.polynomial.legendre.leggauss(80)


def sphere_layer(l, zero, layer):
    def part(lo, hi):
        r = 0.5 * (hi - lo) * gx + 0.5 * (hi + lo)
        f = (r * spherical_jn(l, zero * r / radius))**2
        return 0.5 * (hi - lo) * float(gw @ f)
    return part(radius - layer, radius) / part(0.0, radius)


sphere = []
grid = np.arange(0.5, 18.0, 0.05)
for l in range(18):
    vals = spherical_jn(l, grid)
    for i in np.nonzero(vals[:-1] * vals[1:] < 0)[0]:
        zero = brentq(lambda x: spherical_jn(l, x), grid[i], grid[i + 1],
                      xtol=1e-13)
        sphere.append((l, zero, h2 * (zero / radius)**2))
thin = 0.01
thin_error = max(abs(sphere_layer(l, z, thin)
                     / (2 * e * thin**3 / (3 * h2 * radius)) - 1)
                 for l, z, e in sphere)
assert thin_error < 3e-3
sph_e = np.array([s[2] for s in sphere])
sph_g = np.array([2.0 * s[0] + 1 for s in sphere])
sph_w = np.array([sphere_layer(s[0], s[1], delta) for s in sphere])
sph_tau = {t: lifetime(float(populations(sph_e, t, sph_g) @ sph_w))
           for t in (50, 300)}
assert sph_tau[50] > sph_tau[300]

# Small pore: only the ground level is occupied, so no temperature effect
small = {t: cube_lifetime(1.0, t) for t in (50, 300)}
assert abs(small[50] / small[300] - 1) < 1e-3

# Control: wells 1.7 eV deep in one pair of wall layers make the lifetime shorter
# at 50 K than at 300 K, if the populations are thermal. Wells 1.5 eV deep do not.
# Cooling from 1 eV may take longer than these short lifetimes.
trap_depth = 1.7


def trap_lifetime(temp, size):
    trap = layered_levels(side, delta, -trap_depth, size)
    clean = mean_w(levels, temp)
    return lifetime(union(mean_w(trap, temp), clean, clean))


trap = layered_levels(side, delta, -trap_depth, 300)
trap_tau = {t: trap_lifetime(t, 300) for t in (50, 300)}
trap_shift = max(abs(trap_lifetime(t, 150) / trap_tau[t] - 1) for t in (50, 300))
assert trap[0][0] < 0 and trap[1][0] > trap[1][4]
assert trap_tau[50] < trap_tau[300] and trap_shift < 0.01

# Neglected: finite barrier at the free surface, matched to the ground level
skin = 1.5
outer = free_side + 2 * skin
barrier = brentq(lambda u: layered_levels(outer, skin, u, 120)[1][0] - w[0],
                 0.3, 3.0, xtol=1e-8)


def barrier_lifetime(temp, size):
    m = mean_w(layered_levels(outer, skin, barrier, size), temp)
    return lifetime(union(m, m, m))


soft = {t: barrier_lifetime(t, 120) for t in (50, 300)}
soft_shift = abs(barrier_lifetime(300, 240) / soft[300] - 1)
tau = {t: cube_lifetime(free_side, t) for t in (30, 50, 100, 200, 300, 400)}
assert soft[50] > soft[300] and abs(soft[300] / tau[300] - 1) < 0.05
assert soft_shift < 2e-3

# Neglected: radiative correction of the ortho vacuum rate, and pore contraction
rate_corr = rate_t * (1 - 10.2866 * alpha / np.pi)
tau_corr = {t: cube_lifetime(free_side, t, rate_corr) for t in (50, 300)}
expansion = 1e-5
tau_contract = cube_lifetime(free_side * (1 - expansion * 250), 50)
assert tau_contract > tau[300]

# Neglected: finite thermalization speed (classical collisions with wall units).
# The cooling time is only an order of magnitude: its classical end point at 50 K,
# about 7 meV, lies below the pore's ground energy of 19.6 meV.
wall_mass = 60 * sc.atomic_mass
path = 2 * free_side / 3


def loss_rate(e_kin):
    speed = np.sqrt(2 * e_kin * sc.e / mass)
    return 2 * mass / wall_mass * speed / path


e_bath = 1.5 * kb * 50
cool_time = quad(lambda e: 1 / (loss_rate(e) * (e - e_bath)),
                 1.1 * e_bath, 1.0, limit=200)[0]
assert cool_time < 0.2 * tau[50]

# Mean-rate rule against the slowest mode of a level-exchange rate matrix
exchange = loss_rate(1.5 * kb * 300)
e8, w8 = energy[:8], w[:8]
e3 = (e8[:, None, None] + e8[None, :, None] + e8[None, None, :]).ravel()
w3 = union(w8[:, None, None], w8[None, :, None], w8[None, None, :]).ravel()
p3 = populations(e3, 300)
decay = rate_t + contrast * w3
root = np.sqrt(p3)
sym = np.diag(decay + exchange) - exchange * np.outer(root, root)
slowest = eigh(sym, eigvals_only=True)[0]
mix_shift = slowest * tau[300] - 1
assert abs(mix_shift) < 0.01

print(f"Free side {free_side:.2f} nm, layer {delta:.2f} nm, full side {side:.2f} nm")
print(f"hbar^2/(2m) for Ps: {h2:.5f} eV nm^2")
print(f"Vacuum rates: para {rate_s:.4f}, ortho {rate_t:.6f} per ns")
print(f"Vacuum ortho lifetime: {1/rate_t:.2f} ns")
print(f"Extra rate in layer: {contrast:.4f} per ns")
print("One axis: n, energy (meV), layer probability, pop 50 K, pop 300 K")
p50, p300 = populations(energy, 50), populations(energy, 300)
for i in range(5):
    print(f"  {i+1}  {1e3*energy[i]:8.3f}  {w[i]:.6f}  {p50[i]:.5f}  {p300[i]:.5f}")
thin_w1 = 4 * (np.pi / side)**2 * delta**3 / (3 * side)
print(f"Thin-layer estimate for n=1: {thin_w1:.6f}")
print(f"Gap n=1 to n=2: {1e3*(energy[1]-energy[0]):.2f} meV"
      f" = {(energy[1]-energy[0])/kb:.0f} K")
print("T (K), mean 3D layer prob, pick-off (1/ns), lifetime (ns), ground pop")
for t in tau:
    m = mean_w(levels, t)
    pr = union(m, m, m)
    print(f"  {t:3d}  {pr:.6f}  {contrast*pr:.6f}  {tau[t]:.2f}"
          f"  {populations(energy, t)[0]**3:.4f}")
print(f"Ground-state lifetime: {lifetime(union(w[0], w[0], w[0])):.2f} ns")
print(f"Lifetime gain 300 K to 50 K: {tau[50]-tau[300]:.2f} ns"
      f" = {100*(tau[50]/tau[300]-1):.1f} %")
print(f"Linear-law layer prob at 300 K, this pore:"
      f" {2*kb*300*delta**3/(h2*side):.6f}")
print(f"Exact/linear law, 200 nm box: 100 K {big_ratio[100]:.4f},"
      f" 300 K {big_ratio[300]:.4f}")
print(f"Layer prob stops rising at {e_turn:.2f} eV (x = {x_turn:.4f})")
print(f"kT at 300 K: {1e3*kb*300:.2f} meV")
print(f"Sphere radius {radius:.2f} nm: {sph_tau[50]:.2f} ns at 50 K,"
      f" {sph_tau[300]:.2f} ns at 300 K")
print(f"Sphere thin-layer law, largest error: {100*thin_error:.3f} %"
      f" ({len(sphere)} levels, layer {thin:.2f} nm)")
print(f"Free side 1 nm: {small[50]:.4f} ns at 50 K, {small[300]:.4f} ns at 300 K")
print(f"Trap wells {trap_depth:.2f} eV deep: lowest level {1e3*trap[0][0]:.1f} meV,"
      f" layer prob {trap[1][0]:.3f}")
print(f"With traps, if thermalized: {trap_tau[50]:.3f} ns at 50 K, {trap_tau[300]:.3f} ns at 300 K")
print(f"Trap basis shift, 150 to 300 functions: {100*trap_shift:.3f} %")
print(f"Matched finite barrier: {barrier:.3f} eV")
print(f"With barrier: {soft[50]:.2f} ns at 50 K, {soft[300]:.2f} ns at 300 K")
print(f"Barrier basis shift, 120 to 240 functions: {100*soft_shift:.4f} %")
print(f"With ortho radiative correction: {tau_corr[50]:.2f} ns at 50 K,"
      f" {tau_corr[300]:.2f} ns at 300 K")
print(f"Contraction {100*expansion*250:.2f} %: lifetime at 50 K"
      f" {tau_contract:.2f} ns")
print(f"Wall unit {wall_mass/sc.atomic_mass:.0f} u, mean path {path:.2f} nm")
print(f"Classical order-of-magnitude cooling time, 1 eV to 1.1 x (3/2)kT at 50 K: {cool_time:.1f} ns")
print(f"Exchange time at 300 K: {1/exchange:.2f} ns")
print(f"Slowest-mode rate minus mean rate: {100*mix_shift:.3f} %")
print("PASS")
```

Running it gives:

```
Free side 5.00 nm, layer 0.18 nm, full side 5.36 nm
hbar^2/(2m) for Ps: 0.01905 eV nm^2
Vacuum rates: para 8.0325, ortho 0.007211 per ns
Vacuum ortho lifetime: 138.67 ns
Extra rate in layer: 2.0063 per ns
One axis: n, energy (meV), layer probability, pop 50 K, pop 300 K
  1     6.544  0.000497  0.98961  0.61547
  2    26.177  0.001976  0.01039  0.28800
  3    58.899  0.004396  0.00001  0.08122
  4   104.709  0.007695  0.00000  0.01381
  5   163.607  0.011784  0.00000  0.00141
Thin-layer estimate for n=1: 0.000498
Gap n=1 to n=2: 19.63 meV = 228 K
T (K), mean 3D layer prob, pick-off (1/ns), lifetime (ns), ground pop
   30  0.001493  0.002996  97.97  0.9985
   50  0.001537  0.003084  97.13  0.9691
  100  0.001927  0.003865  90.28  0.7416
  200  0.002989  0.005996  75.72  0.3876
  300  0.004064  0.008154  65.08  0.2331
  400  0.005122  0.010276  57.19  0.1568
Ground-state lifetime: 98.01 ns
Lifetime gain 300 K to 50 K: 32.05 ns = 49.2 %
Linear-law layer prob at 300 K, this pore: 0.002953
Exact/linear law, 200 nm box: 100 K 1.0089, 300 K 0.9945
Layer prob stops rising at 2.97 eV (x = 4.4934)
kT at 300 K: 25.85 meV
Sphere radius 2.68 nm: 89.31 ns at 50 K, 64.07 ns at 300 K
Sphere thin-layer law, largest error: 0.082 % (36 levels, layer 0.01 nm)
Free side 1 nm: 5.5733 ns at 50 K, 5.5732 ns at 300 K
Trap wells 1.70 eV deep: lowest level -23.8 meV, layer prob 0.174
With traps, if thermalized: 2.731 ns at 50 K, 3.021 ns at 300 K
Trap basis shift, 150 to 300 functions: 0.092 %
Matched finite barrier: 0.788 eV
With barrier: 97.18 ns at 50 K, 64.48 ns at 300 K
Barrier basis shift, 120 to 240 functions: 0.0256 %
With ortho radiative correction: 98.79 ns at 50 K, 65.82 ns at 300 K
Contraction 0.25 %: lifetime at 50 K 96.95 ns
Wall unit 60 u, mean path 3.33 nm
Classical order-of-magnitude cooling time, 1 eV to 1.1 x (3/2)kT at 50 K: 9.7 ns
Exchange time at 300 K: 1.10 ns
Slowest-mode rate minus mean rate: -0.175 %
PASS
```
